# A Lower Bound on Electronic Permittivity from Absorption Moments, part 1

(Sections cited here and not found follow in the second part.)

## First half: the theorem and its proof

### What the gap alone leaves open

A gate insulator should combine a wide band gap, which keeps carriers out, with a large permittivity, which gives a large capacitance. Suppose that the electronic permittivity is to be estimated from the gap and the electron density alone. These two quantities supply a ceiling and no floor. In the example of the second half, which counts the valence electrons only, the ceiling on $\varepsilon_\infty-1$ is 18.7, while the model's value is 3.7. Reading the ceiling as an estimate gives a result five times too large.

Nor can the two quantities exclude a value close to zero. Keep the absorption edge where it is, leave a vanishing amount of absorption there, and move the rest to very high frequency. The gap and the density are unchanged, yet the medium hardly polarizes. A floor needs one more piece of information about where the absorption lies. The total area under the absorption spectrum is sufficient.

### Definitions and assumptions

The macroscopic electric field points along a fixed real direction, and $\varepsilon(\omega)=\varepsilon_1(\omega)+i\varepsilon_2(\omega)$ is the corresponding diagonal component of the relative permittivity. Fields vary as $e^{-i\omega t}$. The ions are held fixed, so $\varepsilon$ describes the electrons alone, and $\varepsilon_\infty$ denotes its static limit. The subscript is the usual one: it marks frequencies far above the lattice vibrations but far below the electronic absorption.

The moments of the absorption are

$$M_k=\int_0^\infty \omega^k\,\varepsilon_2(\omega)\,d\omega ,\qquad k=-1,0,1 ,$$

and the plasma frequency $\omega_p$ is defined by

$$\omega_p^2=\frac{ne^2}{\varepsilon_0 m},$$

with $n$ the density of all electrons, $m$ the free-electron mass and $e>0$ the elementary charge.

The assumptions are these.

1. The response is linear and causal. The polarization along the chosen direction is
$$P(t)=\varepsilon_0\int_0^\infty R(s)\,E(t-s)\,ds$$
with a real function $R$.

2. The medium is passive: it absorbs energy from a field of any frequency, or at least returns none. The polarization current has amplitude $-i\omega\varepsilon_0(\varepsilon-1)E$, so the mean absorbed power per volume is
$$\tfrac12\,\mathrm{Re}\left[-i\omega\varepsilon_0(\varepsilon-1)|E|^2\right]=\tfrac12\,\varepsilon_0\,\omega\,\varepsilon_2|E|^2 .$$
Passivity therefore means $\varepsilon_2(\omega)\ge 0$ for $\omega>0$.

3. The medium is an insulator, and $M_{-1}$ and $M_1$ are finite.

4. The electrons are non-relativistic. They start in a stationary state without current, and all forces on them derive from potentials that depend on positions alone.

The zeroth moment is then finite as well. For any frequency $a>0$ one has $\omega/a+a/\omega\ge 2$, and multiplication by $\varepsilon_2$ and integration give $2M_0\le M_1/a+aM_{-1}$.

**Theorem.** Under these assumptions

$$\boxed{\;\varepsilon_\infty-1\;\ge\;\frac{4M_0^2}{\pi^2\omega_p^2}\;}$$

with equality if and only if all the absorption lies at a single frequency.

The proof needs two sum rules, which convert $M_{-1}$ and $M_1$ into physical quantities, and one inequality between the moments.

### Lemma 1: the response function from the absorption

**Lemma 1.** For $t>0$,

$$R(t)=\frac{2}{\pi}\int_0^\infty\varepsilon_2(\omega)\sin\omega t\,d\omega ,$$

and consequently $\varepsilon_\infty-1=(2/\pi)M_{-1}$.

*Proof.* Inserting $E(t)=E\,e^{-i\omega t}$ into the causal relation gives

$$\varepsilon(\omega)-1=\int_0^\infty R(t)\,e^{i\omega t}dt,\qquad \varepsilon_2(\omega)=\int_0^\infty R(t)\sin\omega t\,dt ,$$

the second equation being the imaginary part of the first, since $R$ is real. Thus $\varepsilon_2$ is an odd function of $\omega$.

Extend $R$ to negative times as an odd function, $R_o(-t)=-R_o(t)$. This is a mathematical device; the physical response at negative delay remains zero. The cosine part of the Fourier transform of $R_o$ cancels and the sine part doubles:

$$\int_{-\infty}^{\infty}R_o(t)\,e^{i\omega t}dt=2i\int_0^\infty R(t)\sin\omega t\,dt=2i\,\varepsilon_2(\omega).$$

The inverse transform is

$$R_o(t)=\frac{1}{2\pi}\int_{-\infty}^\infty 2i\,\varepsilon_2(\omega)\,e^{-i\omega t}d\omega .$$

Because $\varepsilon_2$ is odd, only the part $-i\sin\omega t$ of the exponential survives, and the two halves of the frequency axis contribute equally:

$$R_o(t)=\frac{1}{2\pi}\,(2i)(-2i)\int_0^\infty\varepsilon_2\sin\omega t\,d\omega=\frac{2}{\pi}\int_0^\infty\varepsilon_2\sin\omega t\,d\omega .$$

This is the first claim.

For the static limit, let the integral over $R$ carry a slow convergence factor $e^{-\eta t}$, with $\eta\to0^+$ at the end. Since

$$\int_0^\infty e^{-\eta t}\sin\omega t\,dt=\frac{\omega}{\omega^2+\eta^2},$$

one finds

$$\int_0^\infty R(t)e^{-\eta t}dt=\frac{2}{\pi}\int_0^\infty\varepsilon_2(\omega)\frac{\omega}{\omega^2+\eta^2}\,d\omega .$$

The order of integration could be exchanged because $M_0$ is finite. As $\eta$ decreases, the factor $\omega/(\omega^2+\eta^2)$ rises towards $1/\omega$ at every frequency. The right side therefore tends to $(2/\pi)M_{-1}$, and the left side tends to $\varepsilon_\infty-1$. $\square$

The factor $1/\omega$ says that absorption at low frequency counts most for the static response. An electron bound by a weak restoring force absorbs at low frequency and is displaced far by a static field.

### Lemma 2: the strength of the absorption

**Lemma 2.** $M_1=\pi\omega_p^2/2$.

*Proof.* The slope of $R$ at $t=0^+$ is evaluated in two ways.

The first way uses Lemma 1. Since $R(0^+)=0$,

$$\frac{R(t)}{t}=\frac{2}{\pi}\int_0^\infty\omega\,\varepsilon_2(\omega)\,\frac{\sin\omega t}{\omega t}\,d\omega .$$

The fraction is never larger than one in magnitude and tends to one as $t\to0$. Because $M_1$ is finite, the limit may be taken under the integral, and $R'(0^+)=(2/\pi)M_1$.

The second way uses mechanics. Apply a macroscopic field $E(t)=J\,\delta(t)$, where $J$ has the unit V s/m. The causal relation gives $P(t)=\varepsilon_0R(t)J$ afterwards. An electron has charge $-e$, so its potential energy in the field is $+eE(t)x$, with $x$ the coordinate along the field. The impulse multiplies the many-electron wave function by $\exp(-ieJ\sum_j x_j/\hbar)$, which changes the momentum of every electron by $-eJ$ and leaves all positions unchanged.

The forces depend on positions alone, so velocity is momentum divided by $m$, and each electron gains the velocity $-eJ/m$. Before the impulse there was no current. Immediately afterwards the current density is

$$\frac{dP}{dt}\bigg|_{0^+}=n(-e)\left(-\frac{eJ}{m}\right)=\frac{ne^2}{m}J .$$

Equating this to $\varepsilon_0R'(0^+)J$ gives $R'(0^+)=ne^2/(\varepsilon_0m)=\omega_p^2$. The two values of the slope together give $(2/\pi)M_1=\omega_p^2$. $\square$

Interactions between electrons and the binding to the ions do not appear, because neither has had time to act. Local fields do not appear for the same reason: the charges have not yet moved, so they have not yet produced a microscopic field of their own. This is why the density in $\omega_p$ must include every electron, tightly bound ones too.

### Lemma 3: the inequality between moments

**Lemma 3.** $M_0^2\le M_{-1}M_1$, and the difference is

$$M_{-1}M_1-M_0^2=\frac12\int_0^\infty\!\!\int_0^\infty\varepsilon_2(\omega)\,\varepsilon_2(\omega')\,\frac{(\omega-\omega')^2}{\omega\omega'}\,d\omega\,d\omega' .$$

*Proof.* For every real number $\lambda$ the integral

$$\int_0^\infty\varepsilon_2(\omega)\left(\lambda\,\omega^{1/2}-\omega^{-1/2}\right)^2d\omega=\lambda^2M_1-2\lambda M_0+M_{-1}$$

is non-negative, because $\varepsilon_2\ge0$. The right side is smallest where its derivative $2\lambda M_1-2M_0$ vanishes, at $\lambda=M_0/M_1$. Its value there is

$$\frac{M_0^2}{M_1}-\frac{2M_0^2}{M_1}+M_{-1}=M_{-1}-\frac{M_0^2}{M_1}\ge0 .$$

This is the Cauchy-Schwarz inequality for the functions $\omega^{1/2}$ and $\omega^{-1/2}$ with weight $\varepsilon_2$.

For the difference, write $(\omega-\omega')^2/(\omega\omega')=\omega/\omega'+\omega'/\omega-2$. The first two terms each integrate to $M_1M_{-1}$ and the third to $-2M_0^2$. Half of the sum is the left side. $\square$

The double integral shows what the inequality discards. Every pair of different absorption frequencies contributes a positive amount, so the loss measures the spread of the spectrum. It vanishes if and only if no such pair exists.

### Proof of the theorem

Lemma 1, then Lemma 3, then Lemma 2 give

$$\varepsilon_\infty-1=\frac{2}{\pi}M_{-1}\ge\frac{2}{\pi}\frac{M_0^2}{M_1}=\frac{2}{\pi}M_0^2\,\frac{2}{\pi\omega_p^2}=\frac{4M_0^2}{\pi^2\omega_p^2}.$$

The single inequality sign comes from Lemma 3, so the condition for equality carries over. $\square$

**Remark on units.** If the photon energy $\hbar\omega$ replaces $\omega$ as the variable, $M_0$ acquires a factor $\hbar$ and $\omega_p^2$ a factor $\hbar^2$. The bound keeps its form, with $M_0$ and $\hbar\omega_p$ both in eV.

**Remark on sharpness.** Given $M_0$ and $M_1$ alone, no better floor exists. A single line of area $M_0$ at the frequency $M_1/M_0$ has both prescribed moments and reaches the bound.

A damped oscillator shows how width costs accuracy. Take

$$\varepsilon-1=\frac{\omega_p^2}{\omega_0^2-\omega^2-i\gamma\omega},\qquad \varepsilon_\infty-1=\frac{\omega_p^2}{\omega_0^2},$$

with $\gamma=\omega_0$. Its imaginary part is $\omega_p^2\gamma\omega/[(\omega_0^2-\omega^2)^2+\gamma^2\omega^2]$. With $u=\omega^2/\omega_0^2$ the zeroth moment becomes

$$M_0=\frac{\omega_p^2}{2\omega_0}\int_0^\infty\frac{du}{u^2-u+1}=\frac{\omega_p^2}{2\omega_0}\,\frac{4\pi}{3\sqrt3}=\frac{2\pi\,\omega_p^2}{3\sqrt3\,\omega_0}.$$

The bound divided by the true value is $4M_0^2\omega_0^2/(\pi^2\omega_p^4)=16/27=0.593$. For $\gamma/\omega_0=0.1$ and $0.01$, numerical integration gives 0.940 and 0.994.

### Corollary: four frequencies in order

Suppose that $\varepsilon_2=0$ below an optical gap $\omega_g>0$. Define an effective frequency $\omega_P$ by $\varepsilon_\infty-1=\omega_p^2/\omega_P^2$; it is the frequency of the single undamped oscillator with the same density and static response. Lemmas 1 and 2 give $\omega_P^2=M_1/M_{-1}$.

**Corollary.**

$$\omega_g\;\le\;\frac{M_0}{M_{-1}}\;\le\;\omega_P\;\le\;\frac{M_1}{M_0}.$$

*Proof.* Absorption occurs at $\omega\ge\omega_g$, so $M_0=\int\omega\,(\varepsilon_2/\omega)\,d\omega\ge\omega_gM_{-1}$. The second relation, when squared, reads $M_0^2/M_{-1}^2\le M_1/M_{-1}$, and the third reads $M_1/M_{-1}\le M_1^2/M_0^2$. Both are Lemma 3 rearranged. $\square$

In terms of the permittivity,

$$\left(\frac{\omega_p}{M_1/M_0}\right)^2\le\;\varepsilon_\infty-1\;\le\left(\frac{\omega_p}{\omega_g}\right)^2 .$$

The left side is the theorem again, since $M_0/M_1=2M_0/(\pi\omega_p^2)$. Here $M_1/M_0$ is the mean absorption frequency with $\varepsilon_2$ as weight. The gap limits the permittivity from above, and the mean frequency limits it from below.

The opening claim can now be made definite. Put a fraction $s$ of the strength $M_1$ at $\omega_g$ and the rest at a higher frequency $\Omega$. Then

$$\varepsilon_\infty-1=\omega_p^2\left(\frac{s}{\omega_g^2}+\frac{1-s}{\Omega^2}\right),$$

which tends to zero as $s\to0$ and $\Omega\to\infty$, with $\omega_g$ and $\omega_p$ fixed.

### Where the theorem fails

Passivity is essential. Consider two lines, of area $-0.2$ at frequency 1 and area $1$ at frequency 2, in arbitrary units. The negative line represents gain. Then $M_{-1}=-0.2+0.5=0.3$, $M_0=0.8$ and $M_1=-0.2+2=1.8$. The static response is $(2/\pi)(0.3)=0.191$, whereas the supposed floor is $(2/\pi)(0.64/1.8)=0.226$. The inequality is violated.

Direct-current conduction violates the third assumption. A conductivity $\sigma$ contributes $\varepsilon_2=\sigma/(\varepsilon_0\omega)$ at low frequency, and $M_{-1}$ and $M_0$ both diverge. For a slightly leaky insulator, $\varepsilon_\infty$ then has to be read as the response of the bound electrons, with the contribution of the mobile carriers removed. The form $\sigma/(\varepsilon_0\omega)$ describes that contribution only below the scattering rate of the carriers; subtracting it at all frequencies would leave a negative absorption and a divergent $M_1$. A hopping or relaxation loss $\varepsilon_2\propto\omega^{s-1}$ with $0<s<1$ violates the third assumption too: $M_0$ stays finite, but $M_{-1}$ diverges if the power law continues to zero frequency, so this loss must also be excluded from $\varepsilon_\infty$.

## Second half: the meaning of the bound and a hafnium dioxide model

### Symbols and results taken over

The absorption moments are $M_k=\int_0^\infty\omega^k\varepsilon_2\,d\omega$, and $\omega_p^2=ne^2/(\varepsilon_0m)$ contains the density of all electrons. For a passive insulator with fixed ions,

$$\varepsilon_\infty-1=\frac{2}{\pi}M_{-1},\qquad M_1=\frac{\pi}{2}\omega_p^2,\qquad M_0^2\le M_{-1}M_1,$$

and therefore $\varepsilon_\infty-1\ge4M_0^2/(\pi^2\omega_p^2)$. With an optical gap $\omega_g$ there is also the ceiling $\varepsilon_\infty-1\le(\omega_p/\omega_g)^2$. The response function $R(t)$ gives the polarization $\varepsilon_0R(t)J$ after a field impulse $J\delta(t)$, and $R(t)=(2/\pi)\int_0^\infty\varepsilon_2\sin\omega t\,d\omega$.

### What the zeroth moment measures

For a dilute medium the zeroth moment is a property of the ground state. Let the medium contain $\nu$ identical confined systems per volume, so far apart that each feels the macroscopic field alone. Each has $N$ electrons, a non-degenerate ground state $|0\rangle$ and excited states $|j\rangle$ at energies $\hbar\omega_j$ above it. Write $X=\sum_i x_i$ and $X_{j0}=\langle j|X|0\rangle$.

**Proposition 1.** In such a medium

$$M_0=\frac{\pi\nu e^2}{\varepsilon_0\hbar}\,\mathrm{Var}(X),\qquad \mathrm{Var}(X)=\langle0|X^2|0\rangle-\langle0|X|0\rangle^2,$$

and the static polarizability $\alpha$ of each system obeys

$$\alpha\ge\frac{4me^2\,[\mathrm{Var}(X)]^2}{N\hbar^2}.$$

*Proof.* To first order in $J$, the impulse turns $|0\rangle$ into $|0\rangle-(ieJ/\hbar)X|0\rangle$. At a later time $t$ the change in the mean of $X$ is

$$-\frac{ieJ}{\hbar}\sum_j|X_{j0}|^2e^{-i\omega_jt}+\text{c.c.}=-\frac{2eJ}{\hbar}\sum_j|X_{j0}|^2\sin\omega_jt .$$

Multiplication by the charge $-e$ and the density $\nu$ gives the polarization, so that

$$R(t)=\frac{2\nu e^2}{\varepsilon_0\hbar}\sum_j|X_{j0}|^2\sin\omega_jt .$$

Comparison with $R=(2/\pi)\int\varepsilon_2\sin\omega t\,d\omega$ identifies the absorption:

$$\varepsilon_2(\omega)=\frac{\pi\nu e^2}{\varepsilon_0\hbar}\sum_j|X_{j0}|^2\,\delta(\omega-\omega_j).$$

Its area contains $\sum_{j\ne0}|X_{j0}|^2$. By completeness of the states this is $\langle0|X^2|0\rangle-|X_{00}|^2=\mathrm{Var}(X)$, which proves the first claim.

In a static field $E$ the perturbation is $eEX$. Its second-order energy is $-\sum_je^2E^2|X_{j0}|^2/(\hbar\omega_j)$, which must equal $-\alpha E^2/2$. Hence

$$\alpha=\frac{2e^2}{\hbar}\sum_{j\ne0}\frac{|X_{j0}|^2}{\omega_j}.$$

For the strength sum, let $H$ be the Hamiltonian and $P_x$ the total momentum along $x$. Then $[H,X]=-i\hbar P_x/m$ and $[X,P_x]=i\hbar N$, so $[X,[H,X]]=\hbar^2N/m$. Written out, the double commutator is $2XHX-X^2H-HX^2$. Its ground-state mean is $2\sum_j\hbar\omega_j|X_{j0}|^2$, and therefore

$$\sum_j\omega_j|X_{j0}|^2=\frac{\hbar N}{2m}.$$

The Cauchy-Schwarz inequality for these sums reads

$$[\mathrm{Var}(X)]^2\le\left(\sum_{j\ne0}\frac{|X_{j0}|^2}{\omega_j}\right)\left(\sum_{j\ne0}\omega_j|X_{j0}|^2\right)=\frac{\hbar\alpha}{2e^2}\,\frac{\hbar N}{2m},$$

and solving for $\alpha$ gives the second claim. $\square$

A charge cloud that fluctuates strongly in its ground state is therefore necessarily easy to polarize. No excited state has to be known to obtain this floor, but the variance must be that of the correlated ground state. A mean-field variance can be too large: for H₂ along its axis at the equilibrium distance, the Hartree-Fock variance gives about 8.3 atomic units, above the correlated polarizability of about 6.4 (augmented triple-zeta basis; 8.5 and 6.5 in double zeta). With restricted Hartree-Fock the excess grows as the bond is stretched; with the unrestricted solution the value falls below the polarizability at 3 and 5 bohr.

A model with three non-interacting spinless electrons in the potential $x^2/2+0.2x^3+0.1x^4$ (atomic units) illustrates it. The variance is 1.0526 bohr², so the floor is $4(1.0526)^2/3=1.477$ atomic units. The polarizability, found separately from the ground-state energy in a small field, is 1.483. The two are close because most of the strength lies in a narrow range of frequencies, as in a harmonic well, where all of it lies at one. Real atoms are less favourable: the floor reaches 0.89 of the polarizability for hydrogen (4 against 4.5 atomic units), about 0.82 for helium and about 0.44 for beryllium, whose inner electrons count in $N$ but add little to the variance.

For a passive insulator with fixed ions, the area under the absorption spectrum and the density of all electrons set a floor under the electronic permittivity, and in a dilute medium that area measures the ground-state variance of the summed electron positions. It remains to see whether valence electrons alone may be counted, what absorption data over a limited range can give, and how the bound performs in a model of hafnium dioxide.

The numerical values for the damped oscillator, the spectrum with gain, the three-electron well and the hafnium dioxide model were computed with a short program. The values for real atoms and for H₂ are not part of that program.
